**Novaco-McTague rotation of an incommensurate monolayer**

The program tests the formula cos θ = [1 + z²(1 + 2ε)] / {z[2 + ε(1 + z²)]} for the rotation angle θ of a triangular layer on a weak hexagonal potential. Here z is the commensurate reference spacing divided by the layer spacing, and ε = c_L²/c_T² − 1 contains the longitudinal and transverse sound speeds; the layer rotates if εz > 1 and stays aligned otherwise. The program asserts that the angle, threshold and energy gain agree with a scan over angles using explicit matrix inversion, and that the full lattice response approaches the formula at small misfit for two substrate stars. It also asserts the speed ratio and Poisson ratio of a Lennard-Jones layer, the agreement of atomistic relaxation energies with linear response at three orientations, and the recovery of the linear angle by a nonlinear calculation at weak corrugation. For a methane-like layer with a static misfit of 4.40%, the output gives a rotation of 1.465° and, in linear response, an energy gain of 7.5 × 10⁻⁶ eV per molecule. Full Lennard-Jones forces at the chosen corrugation, which the program does not include, hardly change the angle but lower the gain to about 4.9 × 10⁻⁶ eV. Zero-point and thermal expansion at 20 K reduce the misfit to 1.83%, for which the formula gives 0.61° at an unchanged speed ratio. This last figure measures the sensitivity to spacing, since linear response is no longer reliable there at the chosen corrugation.

## Verification by program

```python
"""Orientational epitaxy of an incommensurate triangular monolayer.

Result under test: a layer on a weak hexagonal potential turns by theta, with
  cos(theta) = [1 + z^2 (1 + 2 e)] / {z [2 + e (1 + z^2)]}   if e z > 1,
and stays aligned otherwise.
  z = a_ref / a : commensurate reference spacing over layer spacing
  e = (c_L / c_T)^2 - 1 : c_L, c_T longitudinal and transverse sound speeds
  V : Fourier amplitude of the substrate potential, V(r) = V sum_G exp(i G.r)
  D(q) : force-constant matrix of the layer; M c^2 = D / q^2 at small q
Energies in eV, lengths in angstrom, angles in radians inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar

# Inputs: rough Lennard-Jones values for methane, chosen substrate values
well_depth, sigma = 0.0128, 3.73
substrate_spacing, corrugation = 2.50, -2.0e-4
strong_corrugation = -3.0e-4
temperature, mass_u = 20.0, 16.04
a_ref = np.sqrt(3) * substrate_spacing
kT = const.k * temperature / const.e
hbar2_over_mass = const.hbar**2 / (mass_u * const.atomic_mass) / const.e * 1e20

# Triangular lattice, pairs up to three spacings
offsets = np.array([(i, j) for i in range(-3, 4) for j in range(-3, 4)
                    if 0 < i * i + i * j + j * j <= 9])
cell = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
unit_R = offsets @ cell
unit_len = np.linalg.norm(unit_R, axis=1)


def pair(r):
    """Lennard-Jones energy, first and second derivative."""
    s6 = (sigma / r)**6
    s12 = s6 * s6
    return (4 * well_depth * (s12 - s6),
            4 * well_depth * (6 * s6 - 12 * s12) / r,
            4 * well_depth * (156 * s12 - 42 * s6) / r**2)


a0 = brentq(lambda a: np.sum(pair(a * unit_len)[1] * unit_len), 3.8, 4.5,
            xtol=1e-13)


def force_matrix(q, a=a0):
    """D(q) for an array of wavevectors q with shape (n, 2)."""
    r = a * unit_len
    _, d1, d2 = pair(r)
    n = unit_R / unit_len[:, None]
    nn = n[:, :, None] * n[:, None, :]
    phi = d2[:, None, None] * nn + (d1 / r)[:, None, None] * (np.eye(2) - nn)
    weight = 2 * np.sin(q @ (a * unit_R).T / 2)**2
    return np.einsum('mr,rij->mij', weight, phi)


def rotation(t):
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


def star_of(vector):
    return np.array([rotation(k * np.pi / 3) @ vector for k in range(6)])


def substrate_star(reference, theta):
    return star_of(4 * np.pi / reference
                   * np.array([np.cos(theta), np.sin(theta)]))


def response(star):
    """Sum over the star of G . D(G)^-1 . G."""
    x = np.linalg.solve(force_matrix(star), star[:, :, None])[:, :, 0]
    return np.sum(star * x)


def formula_angle(z, e):
    c = (1 + z * z * (1 + 2 * e)) / (z * (2 + e * (1 + z * z)))
    return np.arccos(min(1.0, c))


# Test 1: closed form against a scan with explicit matrix inversion
theta_grid = np.linspace(0, np.pi, 20001)
for z in (0.85, 0.96, 1.04, 1.15):
    for ratio in (1.5, 1.8, 2.4, 3.0, 6.0):
        e = ratio - 1
        q = np.stack([1 - z * np.cos(theta_grid),
                      -z * np.sin(theta_grid)], axis=1)
        qq = q[:, :, None] * q[:, None, :]
        q2 = np.sum(q * q, axis=1)[:, None, None]
        D = ratio * qq + (q2 * np.eye(2) - qq)
        f = np.linalg.inv(D)[:, 0, 0]
        best = np.argmax(f)
        # tolerance: spacing of the angular grid
        assert abs(theta_grid[best] - formula_angle(z, e)) < 2e-4
        gain = (e * z - 1)**2 / (e * (1 + z)**2) if e * z > 1 else 0.0
        assert abs(f[best] / f[0] - 1 - gain) < 1e-3
        assert (theta_grid[best] > 0) == (e * z > 1)

# Test 2: sound speeds from D(q), isotropy, and the central-force ratio 3
small_q = 1e-3
moduli = []
for direction in (0.0, 0.3):
    n = np.array([np.cos(direction), np.sin(direction)])
    t = np.array([-n[1], n[0]])
    D = force_matrix(small_q * n[None, :])[0] / small_q**2
    moduli.append((n @ D @ n, t @ D @ t))
C_L, C_T = moduli[0]
assert np.allclose(moduli[0], moduli[1], rtol=1e-4)
speed_ratio2 = C_L / C_T
assert abs(speed_ratio2 - 3) < 1e-3
eps = speed_ratio2 - 1


# Test 3: Poisson ratio by stretching the lattice
def lateral_strain(exx):
    def energy(eyy):
        R = a0 * unit_R * np.array([1 + exx, 1 + eyy])
        return 0.5 * np.sum(pair(np.linalg.norm(R, axis=1))[0])
    return minimize_scalar(energy, bounds=(-2e-3, 2e-3), method='bounded',
                           options={'xatol': 1e-11}).x


stretch = 1e-3
poisson = -(lateral_strain(stretch) - lateral_strain(-stretch)) / (2 * stretch)
assert abs(poisson - (1 - 2 / speed_ratio2)) < 3e-3


# Test 4: lattice D(q) approaches the continuum angle, for two stars
def lattice_angle(reference, second_star=False):
    def objective(theta):
        star = substrate_star(reference, theta)
        if second_star:
            star = star_of(star[0] + star[1])
        return -response(star)
    scale = abs(reference / a0 - 1)
    base = abs(objective(0.0))
    return minimize_scalar(lambda t: objective(t) / base,
                           bounds=(0, 1.5 * scale), method='bounded',
                           options={'xatol': 1e-9}).x


small_misfit = 0.005
small_formula = formula_angle(1 + small_misfit, eps)
for second in (False, True):
    found = lattice_angle(a0 * (1 + small_misfit), second)
    # tolerance: phonon dispersion, of order (q a)^2
    assert abs(found / small_formula - 1) < 5e-3
assert abs(small_formula / (small_misfit * np.sqrt(poisson)) - 1) < 0.01

# Test 5: atomistic relaxation of a supercell at three orientations
N = 24
ii, jj = np.meshgrid(np.arange(N), np.arange(N), indexing='ij')
sites = a0 * (np.stack([ii.ravel(), jj.ravel()], axis=1) @ cell)
neighbour = np.array([((ii + di) % N * N + (jj + dj) % N).ravel()
                      for di, dj in offsets])
B1 = 4 * np.pi / (np.sqrt(3) * a0) * np.array([np.sqrt(3) / 2, -0.5])
B2 = 4 * np.pi / (np.sqrt(3) * a0) * np.array([np.sqrt(3) / 2, 0.5])
V_test, u_unit, E_unit = -2e-6, 1e-3, 1e-8
rest_energy = pair(a0 * unit_len)[0][:, None]


def relaxed_energy(star):
    """Relaxation energy per molecule divided by V^2, full pair forces."""
    def fun(x):
        u = x.reshape(-1, 2) * u_unit
        d = a0 * unit_R[:, None, :] + u[neighbour] - u[None]
        r = np.sqrt(np.sum(d * d, axis=2))
        p0, p1, _ = pair(r)
        phase = (sites + u) @ star.T
        E = 0.5 * np.sum(p0 - rest_energy) + V_test * np.sum(np.cos(phase))
        g = -np.sum((p1 / r)[:, :, None] * d, axis=0)
        g = g - V_test * np.sin(phase) @ star
        return E / E_unit, g.ravel() * u_unit / E_unit
    res = minimize(fun, np.zeros(2 * N * N), jac=True, method='L-BFGS-B',
                   options={'maxiter': 1500, 'maxfun': 2000, 'maxcor': 20,
                            'ftol': 1e-13, 'gtol': 1e-5})
    return res.fun * E_unit / N**2 / V_test**2


atom_angle, atom_z, atom_energy = [], [], []
for h, k in ((23, 23), (22, 24), (21, 25)):
    G = (h * B1 + k * B2) / N
    star = star_of(G)
    value = relaxed_energy(star)
    # tolerance: third-order terms in V and minimizer accuracy
    assert abs(value / (-0.5 * response(star)) - 1) < 0.01
    atom_angle.append(np.arctan2(G[1], G[0]))
    atom_z.append(4 * np.pi / a0 / np.linalg.norm(G))
    atom_energy.append(value)
assert atom_energy[1] < atom_energy[0] and atom_energy[1] < atom_energy[2]

# Nonlinear relaxation: displacement as a function of two substrate phases
grid = 16
freq = np.rint(np.fft.fftfreq(grid, 1 / grid)).astype(int)
n1, n2 = np.meshgrid(freq, freq, indexing='ij')
order = np.maximum(np.maximum(abs(n1), abs(n2)), abs(n1 + n2))
keep = (order > 0) & (order <= 4)
ph = 2 * np.pi * np.arange(grid) / grid
p1g, p2g = np.meshgrid(ph, ph, indexing='ij')
phases = np.stack([p1g, p2g, p2g - p1g], axis=-1)


def nonlinear_state(theta, V):
    G = substrate_star(a_ref, theta)[:3]
    K = n1[keep][:, None] * G[0] + n2[keep][:, None] * G[1]
    D = force_matrix(K)
    D_inv = np.linalg.inv(D)
    u = np.zeros((grid, grid, 2))
    converged = False
    for _ in range(1000):
        grad = -2 * V * np.sin(phases + u @ G.T) @ G
        coef = np.fft.fft2(grad, axes=(0, 1))[keep]
        full = np.zeros((grid, grid, 2), complex)
        full[keep] = -np.einsum('mij,mj->mi', D_inv, coef)
        new = np.fft.ifft2(full, axes=(0, 1)).real
        change = np.max(abs(new - u))
        u = u + 0.7 * (new - u)
        if change < 1e-8 * np.max(abs(new)):
            converged = True
            break
    assert converged
    amp = np.fft.fft2(u, axes=(0, 1))[keep] / grid**2
    elastic = 0.5 * np.einsum('mi,mij,mj->', amp.conj(), D, amp).real
    substrate = np.mean(np.sum(2 * V * np.cos(phases + u @ G.T), axis=-1))
    return elastic + substrate, np.max(np.linalg.norm(u, axis=-1))


z0 = a_ref / a0
misfit = abs(z0 - 1)


def nonlinear_angle(V):
    return minimize_scalar(lambda t: nonlinear_state(t, V)[0] / V**2 / 1000,
                           bounds=(0, 1.5 * misfit), method='bounded',
                           options={'xatol': 1e-6}).x


# Test 6: nonlinear relaxation recovers the linear angle at weak corrugation
theta_lattice = lattice_angle(a_ref)
assert abs(nonlinear_angle(V_test) / theta_lattice - 1) < 5e-3

# Worked example in the continuum
theta = formula_angle(z0, eps)


def continuum_energies(t):
    w = 1 + z0**2 - 2 * z0 * np.cos(t)
    pref = -3 * corrugation**2 / w**2
    return (pref * (1 - z0 * np.cos(t))**2 / C_L,
            pref * (z0 * np.sin(t))**2 / C_T)


L0, T0 = continuum_energies(0.0)
L1, T1 = continuum_energies(theta)
energy_gain = (L0 + T0) - (L1 + T1)
theta_nl = nonlinear_angle(corrugation)
theta_strong = nonlinear_angle(strong_corrugation)
u_max = nonlinear_state(theta_nl, corrugation)[1]
G_len = 4 * np.pi / a_ref
q_len = G_len * np.sqrt(1 + z0**2 - 2 * z0 * np.cos(theta))
psi = np.arctan2(z0 * np.sin(theta), abs(1 - z0 * np.cos(theta)))

# Zero-point and thermal motion in the plane, harmonic modes on a mesh
mesh = (np.arange(24) + 0.5) / 24
m1, m2 = np.meshgrid(mesh, mesh, indexing='ij')
recip = 2 * np.pi * np.linalg.inv(cell).T


def mode_energies(a):
    q = np.stack([m1.ravel(), m2.ravel()], axis=1) @ recip / a
    values = np.linalg.eigvalsh(force_matrix(q, a))
    assert np.min(values) > 0
    return np.sqrt(hbar2_over_mass * values)


def free_energy(a, T_energy):
    hw = mode_energies(a)
    F = hw / 2
    if T_energy > 0:
        F = F + T_energy * np.log1p(-np.exp(-hw / T_energy))
    return 0.5 * np.sum(pair(a * unit_len)[0]) + np.sum(F) / mesh.size**2


def expanded_spacing(T_energy):
    return minimize_scalar(lambda a: free_energy(a, T_energy),
                           bounds=(a0, 1.04 * a0), method='bounded',
                           options={'xatol': 1e-7}).x


a_zero, a_warm = expanded_spacing(0.0), expanded_spacing(kT)
hw = mode_energies(a0)
u2 = np.mean(hbar2_over_mass / (2 * hw) / np.tanh(hw / (2 * kT)))
debye_waller = np.exp(-G_len**2 * u2 / 2)

deg = np.degrees
print(f"LJ well depth, CH4 (rough input): {well_depth:.4f} eV")
print(f"LJ diameter, CH4 (rough input): {sigma:.2f} angstrom")
print(f"Substrate spacing (chosen): {substrate_spacing:.2f} angstrom")
print(f"Corrugation V_G (chosen): {corrugation:.1e} eV")
print(f"Temperature (chosen): {temperature:.0f} K")
print(f"Reference spacing a_ref: {a_ref:.4f} angstrom")
print(f"Static layer spacing a: {a0:.4f} angstrom")
print(f"z = a_ref/a: {z0:.5f}")
print(f"Misfit |z-1|: {100 * misfit:.3f} percent")
print(f"M c_L^2: {C_L:.4f} eV")
print(f"M c_T^2: {C_T:.4f} eV")
print(f"c_L^2/c_T^2: {speed_ratio2:.4f}")
print(f"c_L/c_T: {np.sqrt(speed_ratio2):.4f}")
print(f"Threshold of c_L^2/c_T^2, 1+1/z: {1 + 1 / z0:.4f}")
print(f"Poisson ratio from stretching: {poisson:.4f}")
print(f"Rotation angle, closed form: {deg(theta):.3f} deg")
print(f"Rotation angle, closed form: {theta:.5f} rad")
print(f"Small-misfit law: {deg(misfit * np.sqrt(1 - 2 / speed_ratio2)):.3f} deg")
print(f"|G|: {G_len:.4f} 1/angstrom")
print(f"|q| at the optimum: {q_len:.4f} 1/angstrom")
print(f"Angle between q and G line at optimum: {deg(psi):.2f} deg")
print(f"Aligned energy, longitudinal part: {L0:.4e} eV/molecule")
print(f"Aligned energy, transverse part: {T0:.4e} eV/molecule")
print(f"Rotated energy, longitudinal part: {L1:.4e} eV/molecule")
print(f"Rotated energy, transverse part: {T1:.4e} eV/molecule")
print(f"Energy gain by rotation, linear response: {energy_gain:.3e} eV/molecule")
print(f"Relative gain: {100 * energy_gain / abs(L0 + T0):.2f} percent")
for t, z, E in zip(atom_angle, atom_z, atom_energy):
    print(f"Atomistic: angle {deg(t):.3f} deg, z {z:.5f}, "
          f"energy/aligned {E / atom_energy[0]:.4f}")
print(f"Angle with full lattice D(q): {deg(theta_lattice):.3f} deg")
print(f"Angle, second star alone: {deg(lattice_angle(a_ref, True)):.3f} deg")
print(f"Angle, nonlinear relaxation: {deg(theta_nl):.3f} deg")
print(f"Largest displacement, nonlinear: {u_max:.4f} angstrom")
print(f"Stronger corrugation (chosen): {strong_corrugation:.1e} eV")
print(f"Angle, stronger corrugation: {deg(theta_strong):.3f} deg")
print(f"Spacing with zero-point motion: {a_zero:.4f} angstrom")
print(f"Spacing at chosen temperature: {a_warm:.4f} angstrom")
print(f"Misfit at that spacing: {100 * abs(a_ref / a_warm - 1):.3f} percent")
print(f"Angle at that misfit, same speed ratio: "
      f"{deg(formula_angle(a_ref / a_warm, eps)):.3f} deg")
print(f"Mean square displacement per axis, 24x24 mesh: {u2:.4f} angstrom^2")
print(f"Debye-Waller factor on V_G: {debye_waller:.3f}")
print(f"k_B T: {kT:.3e} eV")
print(f"Molecules whose linear-response gain equals k_B T: {kT / energy_gain:.0f}")
print("success")
```

Running it gives:

```
LJ well depth, CH4 (rough input): 0.0128 eV
LJ diameter, CH4 (rough input): 3.73 angstrom
Substrate spacing (chosen): 2.50 angstrom
Corrugation V_G (chosen): -2.0e-04 eV
Temperature (chosen): 20 K
Reference spacing a_ref: 4.3301 angstrom
Static layer spacing a: 4.1475 angstrom
z = a_ref/a: 1.04402
Misfit |z-1|: 4.402 percent
M c_L^2: 1.1627 eV
M c_T^2: 0.3876 eV
c_L^2/c_T^2: 3.0000
c_L/c_T: 1.7321
Threshold of c_L^2/c_T^2, 1+1/z: 1.9578
Poisson ratio from stretching: 0.3333
Rotation angle, closed form: 1.465 deg
Rotation angle, closed form: 0.02557 rad
Small-misfit law: 1.456 deg
|G|: 2.9021 1/angstrom
|q| at the optimum: 0.1486 1/angstrom
Angle between q and G line at optimum: 31.43 deg
Aligned energy, longitudinal part: -5.3251e-05 eV/molecule
Aligned energy, transverse part: -0.0000e+00 eV/molecule
Rotated energy, longitudinal part: -2.8677e-05 eV/molecule
Rotated energy, transverse part: -3.2118e-05 eV/molecule
Energy gain by rotation, linear response: 7.544e-06 eV/molecule
Relative gain: 14.17 percent
Atomistic: angle 0.000 deg, z 1.04348, energy/aligned 1.0000
Atomistic: angle 1.438 deg, z 1.04315, energy/aligned 1.1615
Atomistic: angle 2.874 deg, z 1.04217, energy/aligned 0.9612
Angle with full lattice D(q): 1.467 deg
Angle, second star alone: 1.581 deg
Angle, nonlinear relaxation: 1.454 deg
Largest displacement, nonlinear: 0.1328 angstrom
Stronger corrugation (chosen): -3.0e-04 eV
Angle, stronger corrugation: 1.426 deg
Spacing with zero-point motion: 4.2393 angstrom
Spacing at chosen temperature: 4.2524 angstrom
Misfit at that spacing: 1.828 percent
Angle at that misfit, same speed ratio: 0.607 deg
Mean square displacement per axis, 24x24 mesh: 0.0409 angstrom^2
Debye-Waller factor on V_G: 0.842
k_B T: 1.723e-03 eV
Molecules whose linear-response gain equals k_B T: 228
success
```
